# Five Equal Charges on a Sphere: Bipyramid, Square Pyramid and TaCl5: test program

```python
# Result under test: for five equal charges q on a sphere of radius R, the
# trigonal bipyramid (TBP) lies about 0.009 q^2/R below the best square pyramid (SP).
# S = sum over pairs of R/distance; theta = apex-centre-base angle of the SP;
# c = cos(theta/2); k = 1 + 2 sqrt(2); delta = Berry distortion (theta +- delta).
# The example is a TaCl5 monomer with rough parameters; lengths in angstrom, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.spatial.distance import pdist
from pyscf import gto, scf


def repulsion(points):
    return np.sum(1.0 / pdist(points))


def family(theta1, theta2):
    """Apex on z and two opposite pairs at polar angles theta1 and theta2."""
    s1, c1, s2, c2 = np.sin(theta1), np.cos(theta1), np.sin(theta2), np.cos(theta2)
    return np.array([[0, 0, 1], [s1, 0, c1], [-s1, 0, c1], [0, s2, c2], [0, -s2, c2]], float)


def best_pyramid(energy):
    res = minimize_scalar(lambda t: energy(family(t, t)), method="bounded",
                          bounds=(np.radians(90), np.radians(125)), options={"xatol": 1e-9})
    return res.x, res.fun


h3 = np.sqrt(3) / 2
tbp = np.array([[0, 0, 1], [0, 0, -1], [1, 0, 0], [-0.5, h3, 0], [-0.5, -h3, 0]], float)

# Energies: closed forms against explicit pair sums
S_tbp = 0.5 + 3 * np.sqrt(2) + np.sqrt(3)
assert abs(S_tbp - repulsion(tbp)) < 1e-12
k = 1 + 2 * np.sqrt(2)
c = brentq(lambda x: 4 * x**3 + 2 * k * x**2 - k, 0, 1, xtol=1e-14)
theta = 2 * np.arccos(c)
S_sp = 2 / np.sin(theta / 2) + k / np.sin(theta)
theta_num, S_num = best_pyramid(repulsion)
assert abs(theta - theta_num) < 1e-6 and abs(S_sp - S_num) < 1e-11
gap = S_sp - S_tbp
assert 0.0085 < gap < 0.0095


# Berry family formula, at unsymmetrical angles and at the bipyramid
def family_formula(t1, t2):
    single = sum(1 / np.sin(t / 2) + 1 / (2 * np.sin(t)) for t in (t1, t2))
    return single + 4 / np.sqrt(2 - 2 * np.cos(t1) * np.cos(t2))


for t1, t2 in [(1.3, 2.2), (1.8, 1.6), (2.0, 2.4)]:
    assert abs(family_formula(t1, t2) - repulsion(family(t1, t2))) < 1e-12
assert abs(family_formula(np.pi / 2, 2 * np.pi / 3) - repulsion(tbp)) < 1e-12

# Curvature along the Berry distortion: formula against finite difference
K = ((1 + c**2) / (4 * np.sin(theta / 2)**3)
     + (1 + np.cos(theta)**2) / (2 * np.sin(theta)**3) - np.sqrt(2) / np.sin(theta)**3)
step = 1e-3
K_num = (repulsion(family(theta + step, theta - step)) - S_sp) / step**2
assert abs(K - K_num) < 1e-4 and K < 0

# Energy along the Berry path, mean angle relaxed at each distortion
path_delta = np.radians(np.linspace(0, 15, 7))
path = np.array([minimize_scalar(lambda m: repulsion(family(m - d, m + d)), method="bounded",
                                 bounds=(1.6, 2.1), options={"xatol": 1e-9}).fun
                 for d in path_delta])
assert np.all(np.diff(path) < 0) and abs(path[-1] - S_tbp) < 1e-10


def angular_hessian(points):
    tangents = []
    for p in points:
        u = np.cross(p, [0.3, 0.5, 0.8])
        u /= np.linalg.norm(u)
        tangents.append((u, np.cross(p, u)))
    tangents = np.array(tangents)

    def energy(x):
        moved = points + np.einsum("ia,iax->ix", x.reshape(5, 2), tangents)
        return repulsion(moved / np.linalg.norm(moved, axis=1)[:, None])

    e, h = np.eye(10) * 1e-3, 1e-3
    hess = np.array([[(energy(a + b) - energy(a - b) - energy(b - a) + energy(-a - b))
                      / (4 * h * h) for b in e] for a in e])
    return np.linalg.eigvalsh(hess)


eig_tbp, eig_sp = angular_hessian(tbp), angular_hessian(family(theta, theta))
count = lambda ev: (int(np.sum(ev < -1e-4)), int(np.sum(abs(ev) <= 1e-4)))
assert count(eig_tbp) == (0, 3) and count(eig_sp) == (1, 3)

# Unrestricted search over all positions on the sphere
rng = np.random.default_rng(5)


def free_energy_of_vectors(x):
    v = x.reshape(5, 3)
    return repulsion(v / np.linalg.norm(v, axis=1)[:, None])


found = [minimize(free_energy_of_vectors, rng.normal(size=15), method="BFGS").fun
         for _ in range(12)]
assert abs(min(found) - S_tbp) < 1e-7

# Radial push of the other ligands on each site, from the Coulomb force itself
push = np.array([sum(np.dot(p, p - q) / np.linalg.norm(p - q)**3
                     for j, q in enumerate(tbp) if j != i) for i, p in enumerate(tbp)])
push_ax = 0.25 + 3 / (2 * np.sqrt(2))
push_eq = 1 / np.sqrt(2) + 1 / np.sqrt(3)
assert np.allclose(push, [push_ax] * 2 + [push_eq] * 3, atol=1e-12)

# Example in eV and angstrom
R, temperature = 2.3, 400.0
unit = const.e / (4 * np.pi * const.epsilon_0 * R * const.angstrom)
kT = const.k * temperature / const.e
gap_eV = gap * unit

# Neglected effect: bond lengths free, Born repulsion B/r^n on each bond
n_born = 9
B = (25 - S_tbp) / (5 * n_born)


def born_energy(points):
    r = np.linalg.norm(points, axis=1)
    return repulsion(points) + np.sum(-5 / r + B / r**n_born)


free_tbp = minimize(lambda x: born_energy(tbp * np.array([x[0]] * 2 + [x[1]] * 3)[:, None]),
                    [1, 1], method="BFGS")
free_sp = minimize(lambda x: born_energy(family(x[2], x[2])
                                         * np.array([x[0]] + [x[1]] * 4)[:, None]),
                   [1, 1, theta], method="BFGS")
gap_born = (free_sp.fun - free_tbp.fun) * unit
assert free_tbp.x[0] > free_tbp.x[1]

# Neglected effect: self-consistent induced dipoles on ligands
alpha = 3.0
a = alpha / R**3


def polarized(points):
    field, T = np.zeros((5, 3)), np.zeros((5, 3, 5, 3))
    for i, p in enumerate(points):
        field[i] += 5 * p
        for j, q in enumerate(points):
            if i != j:
                v = p - q
                d = np.linalg.norm(v)
                field[i] -= v / d**3
                T[i, :, j, :] = np.eye(3) / d**3 - 3 * np.outer(v, v) / d**5
    M = np.eye(15) / a + T.reshape(15, 15)
    assert np.linalg.eigvalsh(M)[0] > 0
    dip = np.linalg.solve(M, field.ravel())
    return repulsion(points) - 25 - 0.5 * field.ravel() @ dip, dip.reshape(5, 3)


def explicit_charges(points, dip, Q=1e3):
    """Same energy with each dipole replaced by two real opposite charges."""
    sites = [[(-1, p), (Q, p + m / (2 * Q)), (-Q, p - m / (2 * Q))]
             for p, m in zip(points, dip)]
    total = np.sum(dip**2) / (2 * a)
    for i in range(5):
        total += sum(5 * z / np.linalg.norm(x) for z, x in sites[i])
        for j in range(i):
            total += sum(z * w / np.linalg.norm(x - y)
                         for z, x in sites[i] for w, y in sites[j])
    return total


E_pol_tbp, dip_tbp = polarized(tbp)
assert abs(explicit_charges(tbp, dip_tbp) - E_pol_tbp) < 1e-5
theta_pol, E_pol_sp = best_pyramid(lambda x: polarized(x)[0])
gap_pol = (E_pol_sp - E_pol_tbp) * unit

# Neglected effect: short-range chlorine-chlorine forces
eps_lj, sigma = 0.01, 3.5


def with_contact(points):
    x = (sigma / (R * pdist(points)))**6
    return unit * repulsion(points) + 4 * eps_lj * np.sum(x * x - x)


theta_lj, E_lj_sp = best_pyramid(with_contact)
gap_lj = E_lj_sp - with_contact(tbp)

# Neglected effect: covalency, by restricted Hartree-Fock at equal bond lengths
hartree = const.physical_constants["Hartree energy in eV"][0]


def hartree_fock(points, guess=None):
    atoms = [("Ta", (0.0, 0.0, 0.0))] + [("Cl", tuple(R * p)) for p in points]
    mol = gto.M(atom=atoms, basis="lanl2dz", ecp="lanl2dz", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-9, 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


hf_tbp = hartree_fock(tbp)
angles, energies, dm = np.array([100.0, 105.0, 110.0]), [], None
for angle in np.radians(angles):
    mf = hartree_fock(family(angle, angle), dm)
    dm = mf.make_rdm1()
    energies.append((mf.e_tot - hf_tbp.e_tot) * hartree)
fit = np.polyfit(angles - 105, energies, 2)
angle_hf = 105 - fit[1] / (2 * fit[0])
assert fit[0] > 0 and 98 < angle_hf < 112
hf_sp = hartree_fock(family(*np.radians([angle_hf, angle_hf])), dm)
gap_hf = (hf_sp.e_tot - hf_tbp.e_tot) * hartree
q_mull = hf_tbp.mulliken_pop(verbose=0)[1][1:].mean()

print(f"TBP repulsion S_TBP: {S_tbp:.6f} q^2/R")
print(f"SP constant k: {k:.6f}")
print(f"SP root c = cos(theta/2): {c:.6f}")
print(f"SP best apex-base angle: {np.degrees(theta):.3f} deg")
print(f"SP apex-base part 2/sin(theta/2): {2/np.sin(theta/2):.6f} q^2/R")
print(f"SP base-base part k/sin(theta): {k/np.sin(theta):.6f} q^2/R")
print(f"SP repulsion S_SP: {S_sp:.6f} q^2/R")
print(f"Gap S_SP - S_TBP: {gap:.6f} q^2/R")
print(f"Gap as share of S_TBP: {100*gap/S_tbp:.3f} percent")
print(f"Berry curvature coefficient K at SP: {K:.4f} q^2/R per rad^2")
for d, s in zip(path_delta, path):
    print(f"Berry path, delta {np.degrees(d):.1f} deg: S - S_TBP = {s-S_tbp:.6f} q^2/R")
print(f"TBP Hessian: negative, zero modes = {count(eig_tbp)}")
print(f"SP Hessian: negative, zero modes = {count(eig_sp)}")
print(f"TBP lowest nonzero Hessian eigenvalue: {eig_tbp[3]:.4f} q^2/R per rad^2")
print(f"Random starts: {len(found)}, lowest S found: {min(found):.6f} q^2/R")
print(f"Radial push, axial: {push_ax:.4f} q^2/R^2; equatorial: {push_eq:.4f} q^2/R^2")
print(f"Example bond length R (rough): {R:.1f} angstrom")
print(f"Coulomb unit e^2/R: {unit:.4f} eV")
print(f"Gap, ionic limit |q| = e: {gap_eV:.4f} eV")
print(f"Gap, ionic limit, main result converted: {gap_eV*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"Source temperature (rough): {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Gap/kT, ionic limit: {gap_eV/kT:.2f}")
print(f"Born exponent: {n_born}; gap with free bond lengths: {gap_born:.4f} eV")
print(f"Change of gap from free bond lengths: {gap_born-gap_eV:.6f} eV")
print(f"Axial/equatorial bond length ratio, Born model: {free_tbp.x[0]/free_tbp.x[1]:.5f}")
print(f"Ligand polarizability (rough): {alpha:.1f} angstrom^3; alpha/R^3: {a:.4f}")
print(f"Gap with induced dipoles, |q| = e: {gap_pol:.4f} eV")
print(f"SP angle with induced dipoles: {np.degrees(theta_pol):.2f} deg")
print(f"Lennard-Jones depth (rough): {eps_lj:.2f} eV; sigma (rough): {sigma:.1f} angstrom")
print(f"Shortest Cl-Cl distance, TBP: {R*pdist(tbp).min():.3f} angstrom")
print(f"Shortest Cl-Cl distance, SP: {R*pdist(family(theta,theta)).min():.3f} angstrom")
print(f"Gap with Cl-Cl short-range forces, |q| = e: {gap_lj:.4f} eV")
print(f"SP angle with Cl-Cl short-range forces: {np.degrees(theta_lj):.2f} deg")
print(f"RHF/LANL2DZ gap SP - TBP at equal bonds: {gap_hf:.4f} eV")
print(f"RHF/LANL2DZ best SP angle: {angle_hf:.2f} deg")
print(f"RHF/LANL2DZ mean Mulliken charge on Cl in TBP: {q_mull:.3f} e")
print(f"Coulomb gap with that Mulliken charge: {gap_eV*q_mull**2:.5f} eV")
print("done: every assertion held")
```

Printed output:

```
TBP repulsion S_TBP: 6.474691 q^2/R
SP constant k: 3.828427
SP root c = cos(theta/2): 0.615142
SP best apex-base angle: 104.076 deg
SP apex-base part 2/sin(theta/2): 2.536730 q^2/R
SP base-base part k/sin(theta): 3.946930 q^2/R
SP repulsion S_SP: 6.483661 q^2/R
Gap S_SP - S_TBP: 0.008969 q^2/R
Gap as share of S_TBP: 0.139 percent
Berry curvature coefficient K at SP: -0.2662 q^2/R per rad^2
Berry path, delta 0.0 deg: S - S_TBP = 0.008969 q^2/R
Berry path, delta 2.5 deg: S - S_TBP = 0.008470 q^2/R
Berry path, delta 5.0 deg: S - S_TBP = 0.007060 q^2/R
Berry path, delta 7.5 deg: S - S_TBP = 0.005003 q^2/R
Berry path, delta 10.0 deg: S - S_TBP = 0.002728 q^2/R
Berry path, delta 12.5 deg: S - S_TBP = 0.000819 q^2/R
Berry path, delta 15.0 deg: S - S_TBP = 0.000000 q^2/R
TBP Hessian: negative, zero modes = (0, 3)
SP Hessian: negative, zero modes = (1, 3)
TBP lowest nonzero Hessian eigenvalue: 0.2502 q^2/R per rad^2
Random starts: 12, lowest S found: 6.474691 q^2/R
Radial push, axial: 1.3107 q^2/R^2; equatorial: 1.2845 q^2/R^2
Example bond length R (rough): 2.3 angstrom
Coulomb unit e^2/R: 6.2607 eV
Gap, ionic limit |q| = e: 0.0562 eV
Gap, ionic limit, main result converted: 5.42 kJ/mol
Source temperature (rough): 400 K; kT: 0.0345 eV
Gap/kT, ionic limit: 1.63
Born exponent: 9; gap with free bond lengths: 0.0561 eV
Change of gap from free bond lengths: -0.000020 eV
Axial/equatorial bond length ratio, Born model: 1.00097
Ligand polarizability (rough): 3.0 angstrom^3; alpha/R^3: 0.2466
Gap with induced dipoles, |q| = e: 0.1451 eV
SP angle with induced dipoles: 103.95 deg
Lennard-Jones depth (rough): 0.01 eV; sigma (rough): 3.5 angstrom
Shortest Cl-Cl distance, TBP: 3.253 angstrom
Shortest Cl-Cl distance, SP: 3.155 angstrom
Gap with Cl-Cl short-range forces, |q| = e: 0.0939 eV
SP angle with Cl-Cl short-range forces: 102.83 deg
RHF/LANL2DZ gap SP - TBP at equal bonds: 0.1037 eV
RHF/LANL2DZ best SP angle: 103.55 deg
RHF/LANL2DZ mean Mulliken charge on Cl in TBP: -0.157 e
Coulomb gap with that Mulliken charge: 0.00138 eV
done: every assertion held
```
